**Stress-driven surface instability: the four-thirds ratio**

For surface diffusion on a stressed, isotropic half-space, a shallow ripple of wavenumber k grows at the rate s = Mγ(k_c k³ − k⁴), with k_c = 2S²(1−ν²)/(Eγ). Here S is the equibiaxial stress, E Young's modulus, ν Poisson's ratio, γ the surface energy and M the surface-diffusion mobility. The program solves elasticity on the curved surface and asserts that the derivative of the integrated elastic energy matches the force given by the strain-energy density at the surface, the elastic term in the chemical potential. It then finds the neutral and fastest wavelengths from the transport law and asserts that their ratio is 4/3 for surface diffusion and 2 for evaporation–condensation, within stated tolerances. A separate displacement–traction solver is asserted to reproduce the isotropic half-space response, and is then used for cubic crystals and layered solids. For rough values typical of a silicon-rich SiGe film at 1% misfit, the output gives a neutral wavelength of 136 nm and a fastest wavelength of 181 nm. Cubic elasticity raises the neutral wavelength to 157 nm along [100] and 175 nm along [110]. In the isotropic model, a 20 nm film on a nearly rigid substrate has a ratio of 1.25; with the cubic moduli, ripples along [100] and [110] would not grow on such a film, so they would have no such ratio.

## Verification by program

```python
"""Morphological instability of a stressed half-space under surface diffusion.

Result under test: a ripple a*cos(k x) grows at the rate
    s(k) = M*gamma*(kc*k**3 - k**4),  kc = 2*S**2*(1-nu**2)/(E*gamma),
so the fastest wavelength is 4/3 of the neutral wavelength 2*pi/kc.
S: equibiaxial stress, E: Young modulus, nu: Poisson ratio,
gamma: surface energy, M: surface-diffusion mobility.
Units: nm, GPa, s. Thus 1 J/m^2 = 1 GPa nm and 1 GPa nm^3 = 1e-18 J.
"""
import numpy as np
from scipy.constants import k as boltzmann
from scipy.linalg import expm, schur
from scipy.optimize import brentq, minimize_scalar

# Rough values for the regime of a silicon-rich SiGe film on Si(001)
c11, c12, c44 = 166.0, 64.0, 80.0
misfit_strain = -0.01
gamma = 1.0
thickness = 8.0
temperature = 1000.0
atomic_volume = 0.02
site_density = 6.8
diffusivity_cm2 = 1e-10

E = (c11 - c12) * (c11 + 2 * c12) / (c11 + c12)
nu = c12 / (c11 + c12)
shear = E / (2 * (1 + nu))
S = E / (1 - nu) * misfit_strain
kc = 2 * S**2 * (1 - nu**2) / (E * gamma)
km = 0.75 * kc
flat_energy = S**2 * (1 - nu) / E

# ---- Elastic equilibrium on the actual curved surface ----
N_POINTS, N_HARMONICS = 64, 10


def harmonic_stresses(x, z, k):
    """Decaying plane-strain stress fields, one column per coefficient."""
    q = k * np.arange(1, N_HARMONICS + 1)
    x, z = x[:, None], z[:, None]
    decay = np.exp(q * z)
    c, s = decay * np.cos(q * x), decay * np.sin(q * x)
    sxx = np.hstack([c, (2 + q * z) * c])
    szz = np.hstack([-c, -q * z * c])
    sxz = np.hstack([s, (1 + q * z) * s])
    return sxx, szz, sxz


def energy_density(sxx1, szz, sxz):
    """Strain energy of the base stress plus a plane-strain perturbation."""
    sxx = S + sxx1
    syy = S + nu * (sxx1 + szz)
    normal = sxx**2 + syy**2 + szz**2
    cross = sxx * syy + syy * szz + szz * sxx
    return (normal - 2 * nu * cross + 2 * (1 + nu) * sxz**2) / (2 * E)


def solve_ripple(a, k):
    """Impose zero traction on z = a cos(kx)."""
    x = 2 * np.pi / k * np.arange(N_POINTS) / N_POINTS
    h, slope = a * np.cos(k * x), -a * k * np.sin(k * x)
    sxx, szz, sxz = harmonic_stresses(x, h, k)
    d = slope[:, None]
    matrix = np.vstack([-d * sxx + sxz, -d * sxz + szz])
    load = np.concatenate([S * slope, np.zeros(N_POINTS)])
    coef = np.linalg.lstsq(matrix, load, rcond=None)[0]
    residual = np.max(np.abs(matrix @ coef - load)) / abs(S)
    assert residual < 1e-7
    return x, h, slope, coef, (sxx @ coef, szz @ coef, sxz @ coef)


def mean_elastic_energy(a, k):
    """Strain energy per projected area, integrated to a large depth."""
    x, h, _, coef, _ = solve_ripple(a, k)
    depth = 12 / k
    t, weight = np.polynomial.legendre.leggauss(70)
    height = h[:, None] + depth
    z = -depth + height * (t + 1) / 2
    xx = np.repeat(x, len(t))
    fields = [f @ coef for f in harmonic_stresses(xx, z.ravel(), k)]
    w = energy_density(*fields).reshape(z.shape)
    return np.mean(np.sum(w * weight * height / 2, axis=1))


# Stress relief at the crest and concentration in the trough
small = 0.005
stress_small = solve_ripple(small / km, km)[4][0] / S
assert abs(stress_small[0] / small + 2) < 0.03
assert abs(stress_small[N_POINTS // 2] / small - 2) < 0.03

# The elastic driving force is the strain-energy density at the surface,
# also at finite slope
amp, step = 0.1 / km, 0.002 / km
numeric_force = (mean_elastic_energy(amp + step, km)
                 - mean_elastic_energy(amp - step, km)) / (2 * step)
x, h, slope, coef, fields = solve_ripple(amp, km)
surface_force = np.mean(energy_density(*fields) * np.cos(km * x))
assert abs(numeric_force / surface_force - 1) < 3e-4

# Second-order elastic energy released by a shallow ripple
amp = 0.02 / km
released = mean_elastic_energy(amp, km) - mean_elastic_energy(0.0, km)
predicted_release = -S**2 * (1 - nu**2) * km * amp**2 / (2 * E)
assert abs(released / predicted_release - 1) < 5e-3


# ---- Growth rates from the full transport laws ----
def measured_rate(k, transport="diffusion"):
    """Growth rate of a shallow ripple for unit mobility."""
    a = small / k
    x, h, slope, _, fields = solve_ripple(a, k)
    stretch = np.sqrt(1 + slope**2)
    curvature = k**2 * h / stretch**3
    potential = gamma * curvature + energy_density(*fields) - flat_energy
    if transport == "diffusion":
        wave = 1j * k * np.fft.fftfreq(N_POINTS, 1 / N_POINTS)

        def ddx(f):
            return np.fft.ifft(wave * np.fft.fft(f)).real
        velocity = ddx(ddx(potential) / stretch)
    else:
        velocity = -potential * stretch
    return 2 * np.mean(velocity * np.cos(k * x)) / a


def fastest(rate, low, high):
    best = minimize_scalar(lambda k: -rate(k), bounds=(low, high),
                           method="bounded", options={"xatol": 1e-8})
    return best.x


for q in (0.3, 0.75, 1.4):
    k = q * kc
    formula = gamma * (kc * k**3 - k**4)
    assert abs(measured_rate(k) / formula - 1) < 3e-3
k_neutral = brentq(measured_rate, 0.5 * kc, 1.5 * kc)
k_fast = fastest(measured_rate, 0.2 * kc, kc)
ratio_diffusion = k_neutral / k_fast
assert abs(k_neutral / kc - 1) < 1e-3
assert abs(ratio_diffusion - 4 / 3) < 2e-3
max_formula = 27 / 256 * gamma * kc**4
assert abs(measured_rate(k_fast) / max_formula - 1) < 2e-3
k_evap = fastest(lambda k: measured_rate(k, "evaporation"), 0.1 * kc, kc)
ratio_evaporation = k_neutral / k_evap
assert abs(ratio_evaporation - 2) < 5e-3


# ---- Displacement-traction solver: crystals and layers ----
def generator(moduli):
    """d/dz of (ux, uz, sxz, szz) for x-dependence exp(ix), k = 1."""
    m11, m13, m33, m55 = moduli
    return np.array([[0, -1j, 1 / m55, 0],
                     [-1j * m13 / m33, 0, 0, 1 / m33],
                     [m11 - m13**2 / m33, 0, 0, -1j * m13 / m33],
                     [0, 0, -1j, 0]], dtype=complex)


def response(film, kH=0.0, substrate=None):
    """R such that the surface strain-energy density changes by -S^2 R k h."""
    film = np.array(film)
    sub = film if substrate is None else np.array(substrate)
    _, vectors, count = schur(generator(sub / sub[3]), output="complex",
                              sort="rhp")
    assert count == 2
    basis = vectors[:, :2].copy()
    basis[2:] *= sub[3] / film[3]
    if kH > 0:
        basis = expm(generator(film / film[3]) * kH) @ basis
    weights = np.linalg.solve(basis[2:], np.array([1j, 0]))
    return -(1j * (basis[0] @ weights)).real / film[3]


lame = E * nu / ((1 + nu) * (1 - 2 * nu))
isotropic = np.array([lame + 2 * shear, lame, lame + 2 * shear, shear])
assert abs(response(isotropic) * E / (2 * (1 - nu**2)) - 1) < 1e-6
# A layer on an identical substrate must behave as a half-space
same = response(isotropic, 0.3, isotropic)
assert abs(same / response(isotropic) - 1) < 1e-6

cubic_100 = [c11, c12, c11, c44]
cubic_110 = [(c11 + c12) / 2 + c44, c12, c11, c44]
neutral_100 = 2 * np.pi * gamma / (S**2 * response(cubic_100))
neutral_110 = 2 * np.pi * gamma / (S**2 * response(cubic_110))


def layer_wavelengths(H, stiffness_factor):
    """Neutral and fastest wavelengths, isotropic film and substrate."""
    substrate = stiffness_factor * isotropic

    def drive(k):
        return S**2 * response(isotropic, k * H, substrate) - gamma * k
    neutral = brentq(drive, 0.05 * kc, 1.5 * kc)
    fast = fastest(lambda k: k**3 * drive(k), 0.05 * kc, neutral)
    return 2 * np.pi / neutral, 2 * np.pi / fast


contrast = 1.05
layer_neutral, layer_fast = layer_wavelengths(thickness, contrast)
assert abs(layer_fast / layer_neutral - 4 / 3) < 0.05
rigid_H = 20.0
rigid_neutral, rigid_fast = layer_wavelengths(rigid_H, 1e4)
assert rigid_fast / rigid_neutral < 1.30

# ---- Time scale, selectivity and other neglected effects ----
kT = boltzmann * temperature / 1e-18
diffusivity = diffusivity_cm2 * 1e14
mobility = atomic_volume**2 * site_density * diffusivity / kT
max_rate = mobility * max_formula


def half_rate(q):
    return q**3 * (1 - q) * 256 / 27 - 0.5


q_low, q_high = brentq(half_rate, 0.1, 0.75), brentq(half_rate, 0.75, 1)
lambda_c, lambda_m = 2 * np.pi / kc, 2 * np.pi / km
start_amp, final_amp = 0.1, 3.0
growth_time = np.log(final_amp / start_amp) / max_rate
final_stress = 1 + solve_ripple(final_amp, km)[4][0] / S
trough_exact = final_stress[N_POINTS // 2]
trough_linear = 1 + 2 * km * final_amp

softening = 0.06
hot_E = E * (1 - softening)
hot_S = hot_E / (1 - nu) * misfit_strain
hot_neutral = np.pi * hot_E * gamma / (hot_S**2 * (1 - nu**2))
surface_stress = 1.0
surface_stress_ratio = surface_stress * km / abs(S)
wet_energy, wet_range = 0.1, 0.3
wetting_ratio = (wet_energy * np.exp(-thickness / wet_range)
                 / wet_range**2 / (gamma * km**2))

# 60-degree misfit dislocation: line energy against work of the misfit stress
burgers = 0.384
line_factor = shear * burgers * (1 - nu / 4) / (4 * np.pi * (1 - nu))
dislocation_H = brentq(
    lambda H: 0.5 * abs(S) * H - line_factor * (np.log(H / burgers) + 1),
    1.0, 100.0)

print(f"Rough cubic moduli c11, c12, c44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Young modulus E: {E:.1f} GPa; Poisson ratio: {nu:.3f}")
print(f"Misfit strain: {misfit_strain:.3f}; stress S: {S:.3f} GPa")
print(f"Surface energy: {gamma:.2f} GPa nm (same number in J/m^2)")
print(f"Film thickness: {thickness:.1f} nm; temperature: {temperature:.0f} K")
print(f"Neutral wavenumber kc: {kc:.5f} 1/nm")
print(f"Fastest wavenumber km: {km:.5f} 1/nm")
print(f"Neutral wavelength: {lambda_c:.1f} nm")
print(f"Fastest wavelength: {lambda_m:.1f} nm")
print(f"Neutral wavelength, curved-surface solution: "
      f"{2*np.pi/k_neutral:.1f} nm")
print(f"Fastest wavelength, curved-surface solution: {2*np.pi/k_fast:.1f} nm")
print(f"Measured ratio, surface diffusion: {ratio_diffusion:.4f}")
print(f"Measured ratio, evaporation-condensation: {ratio_evaporation:.4f}")
print(f"Energy-derivative force / surface-density force: "
      f"{numeric_force/surface_force:.6f}")
print(f"Released energy / second-order formula: "
      f"{released/predicted_release:.5f}")
print(f"Half-maximum-rate band: {lambda_c/q_high:.1f} to "
      f"{lambda_c/q_low:.1f} nm")
print(f"Atomic volume: {atomic_volume:.3f} nm^3; "
      f"site density: {site_density:.1f} 1/nm^2")
print(f"Mass-transport diffusivity: {diffusivity_cm2:.1e} cm^2/s")
print(f"Thermal energy kT: {kT:.5f} GPa nm^3")
print(f"Mobility M: {mobility:.1f} nm^3/(GPa s)")
print(f"Maximum growth rate: {max_rate:.3e} 1/s")
print(f"e-folding time: {1/max_rate:.0f} s")
print(f"Time from {start_amp:.1f} to {final_amp:.1f} nm amplitude: "
      f"{growth_time:.0f} s")
print(f"Slope km*a at {final_amp:.1f} nm: {km*final_amp:.4f}")
print(f"Trough stress/S there, curved solution: {trough_exact:.4f}")
print(f"Trough stress/S there, linear formula: {trough_linear:.4f}")
print(f"Cubic neutral wavelength, ripple along [100]: {neutral_100:.1f} nm")
print(f"Cubic neutral wavelength, ripple along [110]: {neutral_110:.1f} nm")
print(f"Isotropic substrate/film stiffness, rough: {contrast:.2f}")
print(f"Neutral wavelength with this contrast: {layer_neutral:.1f} nm")
print(f"Fastest wavelength with this contrast: {layer_fast:.1f} nm")
print(f"Ratio with this contrast: {layer_fast/layer_neutral:.4f}")
print(f"Rigid substrate, isotropic film thickness: {rigid_H:.1f} nm")
print(f"Rigid substrate, neutral wavelength: {rigid_neutral:.1f} nm")
print(f"Rigid substrate, fastest wavelength: {rigid_fast:.1f} nm")
print(f"Rigid substrate, ratio: {rigid_fast/rigid_neutral:.4f}")
print(f"Assumed thermal softening: {100*softening:.0f} %")
print(f"Neutral wavelength after softening: {hot_neutral:.1f} nm")
print(f"Assumed surface stress: {surface_stress:.1f} GPa nm")
print(f"Surface-stress traction / misfit traction: "
      f"{surface_stress_ratio:.4f}")
print(f"Assumed wetting energy: {wet_energy:.1f} GPa nm; "
      f"range: {wet_range:.1f} nm")
print(f"Wetting term / capillary term at km: {wetting_ratio:.1e}")
print(f"Burgers vector length: {burgers:.3f} nm")
print(f"Thickness favouring misfit dislocations: {dislocation_H:.1f} nm")
print("all assertions hold")
```

Running it gives:

```
Rough cubic moduli c11, c12, c44: 166, 64, 80 GPa
Young modulus E: 130.4 GPa; Poisson ratio: 0.278
Misfit strain: -0.010; stress S: -1.807 GPa
Surface energy: 1.00 GPa nm (same number in J/m^2)
Film thickness: 8.0 nm; temperature: 1000 K
Neutral wavenumber kc: 0.04618 1/nm
Fastest wavenumber km: 0.03464 1/nm
Neutral wavelength: 136.0 nm
Fastest wavelength: 181.4 nm
Neutral wavelength, curved-surface solution: 136.1 nm
Fastest wavelength, curved-surface solution: 181.4 nm
Measured ratio, surface diffusion: 1.3333
Measured ratio, evaporation-condensation: 2.0000
Energy-derivative force / surface-density force: 0.999994
Released energy / second-order formula: 0.99970
Half-maximum-rate band: 145.4 to 295.3 nm
Atomic volume: 0.020 nm^3; site density: 6.8 1/nm^2
Mass-transport diffusivity: 1.0e-10 cm^2/s
Thermal energy kT: 0.01381 GPa nm^3
Mobility M: 1970.1 nm^3/(GPa s)
Maximum growth rate: 9.453e-04 1/s
e-folding time: 1058 s
Time from 0.1 to 3.0 nm amplitude: 3598 s
Slope km*a at 3.0 nm: 0.1039
Trough stress/S there, curved solution: 1.2062
Trough stress/S there, linear formula: 1.2078
Cubic neutral wavelength, ripple along [100]: 157.2 nm
Cubic neutral wavelength, ripple along [110]: 174.6 nm
Isotropic substrate/film stiffness, rough: 1.05
Neutral wavelength with this contrast: 138.3 nm
Fastest wavelength with this contrast: 184.2 nm
Ratio with this contrast: 1.3322
Rigid substrate, isotropic film thickness: 20.0 nm
Rigid substrate, neutral wavelength: 224.1 nm
Rigid substrate, fastest wavelength: 279.3 nm
Rigid substrate, ratio: 1.2461
Assumed thermal softening: 6 %
Neutral wavelength after softening: 144.7 nm
Assumed surface stress: 1.0 GPa nm
Surface-stress traction / misfit traction: 0.0192
Assumed wetting energy: 0.1 GPa nm; range: 0.3 nm
Wetting term / capillary term at km: 2.4e-09
Burgers vector length: 0.384 nm
Thickness favouring misfit dislocations: 9.3 nm
all assertions hold
```
